# Distance from the sum-combination peak of a four-pulse powder echo: test program

```python
"""
RESULT UNDER TEST
Four-pulse echo modulation (pi/2 - tau - pi/2 - t - pi - t - pi/2 - tau - echo)
of an electron spin 1/2 coupled to one nuclear spin 1/2 in a powder.
The line at sigma = nu_alpha + nu_beta (frequency read against t) has its edge at
   sigma_max = 2 nu sqrt(1 + 9 T^2 / (16 nu^2 - (2a+T)^2)),
so the shift above 2 nu is 9 T^2/(16 nu) to leading order, and T = K/r^3.
Symbols: nu = nuclear Larmor frequency, a = isotropic coupling, T = dipolar
coupling, theta = angle between field and electron-nucleus axis,
A, B = secular and pseudosecular couplings, gamma = angle between the two
nuclear quantization axes, w = standard deviation of Gaussian line broadening.
Frequencies in MHz, times in microseconds, distances in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

SX = np.array([[0, 1], [1, 0]], complex) / 2
SY = np.array([[0, -1j], [1j, 0]], complex) / 2
SZ = np.array([[1, 0], [0, -1]], complex) / 2
ONE = np.eye(2)
ELECTRON = [np.kron(s, ONE) for s in (SX, SY, SZ)]
NUCLEUS = [np.kron(ONE, s) for s in (SX, SY, SZ)]


def couplings(theta, T, a):
    A = a + T * (3 * np.cos(theta) ** 2 - 1)
    B = 3 * T * np.sin(theta) * np.cos(theta)
    return A, B


def frequencies(theta, nu, T, a):
    """Closed-form nuclear frequencies of the two electron manifolds."""
    A, B = couplings(theta, T, a)
    return np.hypot(nu + A / 2, B / 2), np.hypot(nu - A / 2, B / 2)


def sum_by_diagonalization(theta, nu, T, a):
    """Sum of nuclear splittings from eigenvalues of the two 2x2 blocks."""
    A, B = couplings(np.atleast_1d(theta), T, a)
    total = 0
    for m in (0.5, -0.5):
        block = ((nu + m * A)[:, None, None] * SZ
                 + (m * B)[:, None, None] * SX)
        levels = np.linalg.eigvalsh(block)
        total = total + levels[:, 1] - levels[:, 0]
    return total


def exact_edge(nu, T, a):
    return 2 * nu * np.sqrt(1 + 9 * T**2 / (16 * nu**2 - (2 * a + T) ** 2))


def exact_angle(nu, T, a):
    q = 2 * a + T
    return np.arccos(np.sqrt(0.5 + 3 * T * q / (2 * (16 * nu**2 - q**2))))


def numerical_edge(nu, T, a):
    grid = np.linspace(0, np.pi / 2, 2001)
    i = int(np.argmax(sum_by_diagonalization(grid, nu, T, a)))
    low, high = grid[max(i - 1, 0)], grid[min(i + 1, 2000)]
    best = minimize_scalar(
        lambda th: -sum_by_diagonalization(th, nu, T, a)[0],
        bounds=(low, high), method="bounded", options={"xatol": 1e-10})
    return -best.fun, best.x


def axes_angle(theta, nu, T, a):
    """Angle between effective nuclear fields, from the field vectors."""
    A, B = couplings(theta, T, a)
    return np.abs(np.arctan2(B / 2, nu + A / 2)
                  - np.arctan2(-B / 2, nu - A / 2))


def sum_amplitude(theta, nu, T, a, tau):
    """Derived amplitude of the sum-frequency modulation."""
    va, vb = frequencies(theta, nu, T, a)
    A, B = couplings(theta, T, a)
    depth = (B * nu / (va * vb)) ** 2
    g = axes_angle(theta, nu, T, a)
    return (depth * np.cos(g / 2) ** 2
            * np.sin(np.pi * va * tau) * np.sin(np.pi * vb * tau))


def pulse(operator, angle):
    # electron rotation; the operator is half of an involution
    return np.cos(angle / 2) * np.eye(4) - 2j * np.sin(angle / 2) * operator


def raw_echo(theta, t, nu, T, a, tau):
    """Two-spin density-matrix propagation. Two electron offsets select the
    refocused signal; two phases of the pi pulse remove electron coherence
    that would survive during the intervals t."""
    A, B = couplings(theta, T, a)
    p90 = pulse(ELECTRON[0], np.pi / 2)
    signal = np.zeros(len(t))
    for offset in (0.0, 1 / (4 * tau)):
        H = (offset * ELECTRON[2] + nu * NUCLEUS[2]
             + A * ELECTRON[2] @ NUCLEUS[2] + B * ELECTRON[2] @ NUCLEUS[0])
        E, V = np.linalg.eigh(H)
        Vd = V.conj().T
        Utau = (V * np.exp(-2j * np.pi * E * tau)) @ Vd
        prep = p90 @ Utau @ p90
        rho = Vd @ (prep @ ELECTRON[2] @ prep.conj().T) @ V
        last = Utau @ p90
        detect = Vd @ (last.conj().T @ ELECTRON[1] @ last) @ V
        phase = np.exp(-2j * np.pi * np.outer(t, E))
        for axis in (0, 1):
            flip = Vd @ pulse(ELECTRON[axis], np.pi) @ V
            M = phase[:, :, None] * flip * phase[:, None, :]
            left = np.matmul(detect, M)
            right = (M.reshape(-1, 4) @ rho.conj().T).reshape(M.shape)
            # Tr(D M rho M^dagger), with rho Hermitian
            signal += np.sum(left * right.conj(), axis=(1, 2)).real
    return signal / 4


def echo(theta, t, nu, T, a, tau):
    reference = raw_echo(0.0, np.array([0.0]), nu, 0.0, 0.0, tau)[0]
    return raw_echo(theta, t, nu, T, a, tau) / reference


# ---- closed form of the edge against diagonalization, many couplings ----
rng = np.random.default_rng(4)
tested, worst_edge = 0, 0.0
while tested < 40:
    a_r, T_r = rng.uniform(-1.5, 1.5), rng.uniform(-1, 1)
    if abs(T_r) < 0.1 or max(abs(a_r + 2 * T_r), abs(a_r - T_r)) > 1.8:
        continue
    edge_num, angle_num = numerical_edge(1.0, T_r, a_r)
    worst_edge = max(worst_edge, abs(edge_num - exact_edge(1.0, T_r, a_r)))
    assert abs(angle_num - exact_angle(1.0, T_r, a_r)) < 1e-4
    th_r = rng.uniform(0.05, 1.5)
    s = sum_by_diagonalization(th_r, 1.0, T_r, a_r)[0]
    A_r, B_r = couplings(th_r, T_r, a_r)
    assert abs((s**2 - 4) * (s**2 - A_r**2) - B_r**2 * s**2) < 1e-10
    va_r, vb_r = frequencies(th_r, 1.0, T_r, a_r)
    assert abs(va_r + vb_r - s) < 1e-12
    g_r = axes_angle(th_r, 1.0, T_r, a_r)
    assert abs(s**2 - 4 - 4 * va_r * vb_r * np.sin(g_r / 2) ** 2) < 1e-10
    tested += 1
assert worst_edge < 1e-10

# leading law: the relative error must fall as the square of the coupling
errors = []
for scale in (0.2, 0.1):
    shift = numerical_edge(1.0, scale, 0.0)[0] - 2
    errors.append(shift / (9 * scale**2 / 16) - 1)
assert abs(errors[1]) < 2e-3 and abs(errors[0] / errors[1] - 4) < 0.1

# ---- model: proton at a chosen distance ----
field, r_true = 0.35, 0.30
g_e = abs(const.value("electron g factor"))
mu_B = const.value("Bohr magneton")
g_n = const.value("proton g factor")
mu_N = const.value("nuclear magneton")
mu_0 = const.value("vacuum mag. permeability")
K = mu_0 * g_e * mu_B * g_n * mu_N / (4 * np.pi * const.h) * 1e27 / 1e6
nu = g_n * mu_N * field / const.h / 1e6
nu_e = g_e * mu_B * field / const.h / 1e6
T = K / r_true**3
tau = 3 / (2 * nu)
lead = 9 * T**2 / (16 * nu)
edge = exact_edge(nu, T, 0.0)
exact_shift = edge - 2 * nu
theta_star = exact_angle(nu, T, 0.0)


def distance(shift):
    return (3 * K / (4 * np.sqrt(nu * shift))) ** (1 / 3)


def distance_exact(shift):
    W = 4 * nu**2
    D = (2 * nu + shift) ** 2 - W
    return (K / np.sqrt(4 * W * D / (9 * W + D))) ** (1 / 3)


# ---- complete Hamiltonian with a tensor from derivatives of 1/r ----
def hessian_inverse_distance(point, step=1e-3):
    f = lambda p: 1 / np.linalg.norm(p)
    e = np.eye(3) * step
    return np.array([[(f(point + e[i] + e[j]) - f(point + e[i] - e[j])
                       - f(point - e[i] + e[j]) + f(point - e[i] - e[j]))
                      / (4 * step**2) for j in range(3)] for i in range(3)])


def full_sum(theta):
    n = np.array([np.sin(theta), 0, np.cos(theta)])
    tensor = K / r_true**3 * hessian_inverse_distance(n)
    H = nu_e * ELECTRON[2] - nu * NUCLEUS[2]
    for i in range(3):
        for j in range(3):
            H = H + tensor[i, j] * ELECTRON[i] @ NUCLEUS[j]
    E = np.linalg.eigvalsh(H)
    return E[1] - E[0] + E[3] - E[2]


full = minimize_scalar(lambda th: -full_sum(th), bounds=(0.3, 1.3),
                       method="bounded", options={"xatol": 1e-7})
full_shift = -full.fun - 2 * nu
assert abs(full_shift - exact_shift) < 0.003  # nonsecular terms, T^2/nu_e
assert abs(distance_exact(full_shift) / r_true - 1) < 2e-3
assert abs(distance_exact(numerical_edge(nu, T, 0)[0] - 2 * nu)
           / r_true - 1) < 1e-7

# ---- amplitude formula against density-matrix propagation ----
th1, T1, a1 = np.radians(50), 6.0, 2.0
t1 = np.linspace(0, 5, 401)
v1 = echo(th1, t1, nu, T1, a1, tau)
va1, vb1 = frequencies(th1, nu, T1, a1)
s1 = t1 + tau / 2
columns = [np.ones_like(s1)]
for f in (va1 + vb1, abs(va1 - vb1), va1, vb1):
    columns += [np.cos(2 * np.pi * f * s1), np.sin(2 * np.pi * f * s1)]
design = np.array(columns).T
coef = np.linalg.lstsq(design, v1, rcond=None)[0]
assert np.max(np.abs(design @ coef - v1)) < 1e-9
amp1 = sum_amplitude(th1, nu, T1, a1, tau)
gam1 = axes_angle(th1, nu, T1, a1)
assert abs(coef[1] - amp1) < 1e-9 and abs(coef[2]) < 1e-9
assert abs(coef[3] + amp1 * np.tan(gam1 / 2) ** 2) < 1e-9

# ---- powder spectrum from the derived amplitude ----
cosines = (np.arange(20000) + 0.5) / 20000
angles = np.arccos(cosines)
sums = np.add(*frequencies(angles, nu, T, 0.0))
weights = sum_amplitude(angles, nu, T, 0.0, tau)


def powder(f, w, weight=weights):
    gauss = np.exp(-((f - sums) ** 2) / (2 * w**2)) / (w * np.sqrt(2 * np.pi))
    return np.mean(weight * gauss)


def peak(function, w):
    return minimize_scalar(lambda f: -function(f), method="bounded",
                           bounds=(edge - 3 * w, edge + w),
                           options={"xatol": 1e-7}).x


w_broad, w_narrow, w_tiny = 0.05, 0.01, 0.003
peak_broad = peak(lambda f: powder(f, w_broad), w_broad)
peak_narrow = peak(lambda f: powder(f, w_narrow), w_narrow)
peak_tiny = peak(lambda f: powder(f, w_tiny), w_tiny)

# inward displacement of a broadened inverse-square-root edge, in units of w
inward = minimize_scalar(
    lambda c: -quad(lambda u: np.exp(-((u * u - c) ** 2) / 2), 0, 4)[0],
    bounds=(0, 2), method="bounded").x
assert abs((edge - peak_tiny) / w_tiny - inward) < 0.04  # terms of order w/shift

flat = np.ones_like(weights)
ratio_density = powder(2 * nu, w_narrow, flat) / powder(peak_narrow, w_narrow, flat)
ratio_signal = powder(2 * nu, w_narrow) / powder(peak_narrow, w_narrow)
assert ratio_density > 0.4 and ratio_signal < 0.1

# ---- powder time trace by propagation, then Fourier transform ----
dt = 0.012
times = np.arange(0, 4 / (2 * np.pi * w_broad), dt)
nodes, node_weights = np.polynomial.legendre.leggauss(400)
trace = np.zeros(len(times))
for x, wt in zip((nodes + 1) / 2, node_weights / 2):
    trace += wt * echo(np.arccos(x), times, nu, T, 0.0, tau)
trace -= np.mean(trace[len(trace) // 2:])
shifted = times + tau / 2
window = np.exp(-2 * (np.pi * w_broad * shifted) ** 2) * dt
window[0] /= 2


def transform(f):
    return np.sum(trace * window * np.cos(2 * np.pi * f * shifted))


peak_trace = peak(transform, w_broad)
assert abs(peak_trace - peak_broad) < 0.004
# the trace starts tau/2 after the common phase origin: a few per cent missing
height_ratio = transform(peak_trace) / (powder(peak_broad, w_broad) / 4)
assert abs(height_ratio - 1) < 0.08

# ---- effect of an isotropic coupling that the conversion ignores ----
a_extra = 3.0
shift_extra = numerical_edge(nu, T, a_extra)[0] - 2 * nu

va, vb = frequencies(theta_star, nu, T, 0.0)
A_s, B_s = couplings(theta_star, T, 0.0)
print(f"magnetic field                         {field:.2f} T")
print(f"chosen distance                        {r_true:.3f} nm")
print(f"electron g factor                      {g_e:.6f}")
print(f"proton g factor                        {g_n:.6f}")
print(f"dipolar constant K                     {K:.6f} MHz nm^3")
print(f"electron Larmor frequency              {nu_e:.1f} MHz")
print(f"proton Larmor frequency nu_I           {nu:.4f} MHz")
print(f"twice the Larmor frequency             {2*nu:.4f} MHz")
print(f"dipolar coupling T                     {T:.4f} MHz")
print(f"delay tau = 3/(2 nu_I)                 {tau*1000:.2f} ns")
print(f"leading shift 9T^2/(16 nu_I)           {lead:.5f} MHz")
print(f"exact secular shift                    {exact_shift:.5f} MHz")
print(f"shift, complete Hamiltonian            {full_shift:.5f} MHz")
print(f"relative error of leading shift        {100*(lead/exact_shift-1):.3f} %")
print(f"angle of maximum theta*                {np.degrees(theta_star):.3f} deg")
print(f"A at theta*                            {A_s:.4f} MHz")
print(f"B at theta*                            {B_s:.4f} MHz")
print(f"nu_alpha at theta*                     {va:.4f} MHz")
print(f"nu_beta at theta*                      {vb:.4f} MHz")
print(f"modulation depth k at theta*           {(B_s*nu/(va*vb))**2:.5f}")
print(f"sum amplitude at theta*                {sum_amplitude(theta_star,nu,T,0,tau):.5f}")
print(f"inward peak displacement / w           {inward:.4f}")
print(f"peak shift, w = {w_narrow:.2f} MHz               {peak_narrow-2*nu:.4f} MHz")
print(f"peak shift, w = {w_broad:.2f} MHz               {peak_broad-2*nu:.4f} MHz")
print(f"same, from propagated powder trace     {peak_trace-2*nu:.4f} MHz")
print(f"height ratio, trace / formula          {height_ratio:.3f}")
print(f"density at 2nu_I / at peak, w = {w_narrow:.2f}    {ratio_density:.3f}")
print(f"signal at 2nu_I / at peak, w = {w_narrow:.2f}     {ratio_signal:.4f}")
print(f"distance, leading law, exact shift     {distance(exact_shift):.5f} nm")
print(f"distance, exact law, exact shift       {distance_exact(exact_shift):.5f} nm")
print(f"distance, exact law, complete H shift  {distance_exact(full_shift):.5f} nm")
print(f"distance, leading law, w = {w_narrow:.2f} peak    {distance(peak_narrow-2*nu):.5f} nm")
print(f"distance, leading law, w = {w_broad:.2f} peak    {distance(peak_broad-2*nu):.5f} nm")
print(f"isotropic coupling in second case      {a_extra:.1f} MHz")
print(f"exact shift in second case             {shift_extra:.5f} MHz")
print(f"distance, leading law, second case     {distance(shift_extra):.5f} nm")
print(f"largest edge error, {tested} random cases    {worst_edge:.1e} (nu_I = 1)")
print("ALL CHECKS PASSED")
```

Running it gives:

```
magnetic field                         0.35 T
chosen distance                        0.300 nm
electron g factor                      2.002319
proton g factor                        5.585695
dipolar constant K                     0.079064 MHz nm^3
electron Larmor frequency              9808.7 MHz
proton Larmor frequency nu_I           14.9021 MHz
twice the Larmor frequency             29.8042 MHz
dipolar coupling T                     2.9283 MHz
delay tau = 3/(2 nu_I)                 100.66 ns
leading shift 9T^2/(16 nu_I)           0.32367 MHz
exact secular shift                    0.32271 MHz
shift, complete Hamiltonian            0.32249 MHz
relative error of leading shift        0.299 %
angle of maximum theta*                44.792 deg
A at theta*                            1.4960 MHz
B at theta*                            4.3923 MHz
nu_alpha at theta*                     15.8035 MHz
nu_beta at theta*                      14.3235 MHz
modulation depth k at theta*           0.08362
sum amplitude at theta*                0.07722
inward peak displacement / w           0.7650
peak shift, w = 0.01 MHz               0.3153 MHz
peak shift, w = 0.05 MHz               0.2907 MHz
same, from propagated powder trace     0.2907 MHz
height ratio, trace / formula          0.981
density at 2nu_I / at peak, w = 0.01    0.614
signal at 2nu_I / at peak, w = 0.01     0.0085
distance, leading law, exact shift     0.30015 nm
distance, exact law, exact shift       0.30000 nm
distance, exact law, complete H shift  0.30003 nm
distance, leading law, w = 0.01 peak    0.30131 nm
distance, leading law, w = 0.05 peak    0.30543 nm
isotropic coupling in second case      3.0 MHz
exact shift in second case             0.32928 MHz
distance, leading law, second case     0.29914 nm
largest edge error, 40 random cases    4.4e-16 (nu_I = 1)
ALL CHECKS PASSED
```
